\noindent\textbf{Question: Do surface and bulk delays still add when oxygen exchange is not linear?}

I anneal a 40 nm IGZO film in dry oxygen at 350 $^\circ$C. For thickness $L$, a blocked lower face, surface exchange coefficient $k$ and diffusion coefficient $D$, the mean exchange time is said to be exactly
\begin{equation}
\tau_0=\frac{L}{k}+\frac{L^2}{3D}.
\label{eq:linear}
\end{equation}
This assumes a surface flux proportional to the oxygen disequilibrium. Where does that assumption enter, what is the first correction without it, and how much would it matter for my film?

\medskip
\noindent\textbf{Answer}

Linearity enters when the surface delay is evaluated. Without it the bulk term survives unchanged, while the surface term gains a correction that depends on both $k$ and $D$.

\medskip
\noindent\textbf{The model.} Let $c(x,t)$ be the concentration of missing oxygen, with the blocked face at $x=0$ and the gas at $x=L$. It starts uniform at $c_0$, and its equilibrium value is $c_e<c_0$. Take $D$ constant, and define $\Delta=c_0-c_e$, $u=(c-c_e)/\Delta$ and $u_s(t)=u(L,t)$. Then
\begin{equation}
\partial_t u=D\,\partial_x^2u,\qquad u(x,0)=1,\qquad
\partial_xu|_{0}=0,\qquad -D\,\partial_xu|_{L}=\frac{J}{\Delta},
\end{equation}
where $J$ is the oxygen flux into the film. The mean exchange time is
\begin{equation}
\tau=\int_0^\infty dt\,\frac1L\int_0^L u\,dx.
\end{equation}

Let $J$ be a smooth function of the surface concentration that vanishes at $c_e$. Linear exchange keeps the first term of its Taylor series. We keep the second as well, and take as our surface law
\begin{equation}
\frac{J}{\Delta}=k\,(u_s+\epsilon u_s^2),\qquad
k=J'(c_e)>0,\qquad \epsilon=\frac{\Delta\,J''(c_e)}{2k},
\label{eq:law}
\end{equation}
with $\epsilon\ge0$. The maximum principle gives $0\le u\le1$, so the effective coefficient $k(1+\epsilon u_s)$ lies between $k$ and $k(1+\epsilon)$. By the comparison principle, $u$ lies between the two linear solutions with those coefficients. Both decay exponentially, so the time integrals below exist.

\medskip
\noindent\textbf{Where linearity enters.} Put $w(x)=\int_0^\infty u\,dt$. Integrating the diffusion equation over time gives $Dw''=-1$ with $w'(0)=0$, hence
\begin{equation}
w(x)=w(L)+\frac{L^2-x^2}{2D},\qquad
\tau=\int_0^\infty u_s\,dt+\frac{L^2}{3D}.
\label{eq:split}
\end{equation}
The form of the surface law has not been used in this step. Integrating the surface condition over time gives
\begin{equation}
k\int_0^\infty (u_s+\epsilon u_s^2)\,dt=-Dw'(L)=L.
\label{eq:balance}
\end{equation}
This oxygen balance fixes the time integral of the flux, whereas \eqref{eq:split} needs the time integral of $u_s$. Linearity makes the two proportional: at $\epsilon=0$ we get $\int_0^\infty u_s\,dt=L/k$ and recover \eqref{eq:linear}. For nonzero $\epsilon$ the same two equations give
\begin{equation}
\tau=\tau_0-\epsilon\int_0^\infty u_s^2\,dt.
\label{eq:identity}
\end{equation}

\medskip
\noindent\textbf{The first correction.} To first order in $\epsilon$, we may evaluate this integral with the linear solution $u^{(0)}$. Introduce $\xi=x/L$, $\theta=Dt/L^2$ and the Biot number $B=kL/D$. The Laplace transform $U(\xi,s)$ of $u^{(0)}$ in $\theta$ obeys $sU-1=\partial_\xi^2U$, with $\partial_\xi U=0$ at $\xi=0$ and $-\partial_\xi U=BU$ at $\xi=1$. Therefore
\begin{equation}
U=\frac1s\left[1-\frac{B\cosh(\sqrt{s}\,\xi)}{\sqrt{s}\sinh\sqrt{s}+B\cosh\sqrt{s}}\right],\qquad
U(1,s)=\frac{1}{s+B\sqrt{s}\coth\sqrt{s}}.
\end{equation}
Parseval's theorem, with $dt=(L/k)B\,d\theta$, gives
\begin{equation}
\int_0^\infty \bigl(u_s^{(0)}\bigr)^2dt=\frac{L}{k}\,g(B),\qquad
g(B)=\frac{B}{\pi}\int_0^\infty
\frac{d\omega}{\bigl|i\omega+B\sqrt{i\omega}\coth\sqrt{i\omega}\bigr|^2}.
\label{eq:g}
\end{equation}
The corrected time is
\begin{equation}
\boxed{\tau=\frac{L}{k}\bigl[1-\epsilon\,g(B)\bigr]+\frac{L^2}{3D}+O(\epsilon^2).}
\label{eq:result}
\end{equation}
The surface delay now contains $D$ through $B$, so the two delays are no longer independent.

The comparison with the two linear solutions also controls the remainder. Inserting them in \eqref{eq:identity} yields
\begin{equation}
\frac{\epsilon L}{k(1+\epsilon)}\,g\bigl((1+\epsilon)B\bigr)
\le\tau_0-\tau\le\frac{\epsilon L}{k}\,g(B).
\label{eq:bracket}
\end{equation}
The two ends differ at order $\epsilon^2$, which justifies the substitution of $u^{(0)}$.

\medskip
\noindent\textbf{How large can $g$ be?} Multiply the linear diffusion equation by $u^{(0)}$ and integrate over space and time:
\begin{equation}
\frac L2=L\,g(B)+D\int_0^\infty\!dt\int_0^L\bigl(\partial_xu^{(0)}\bigr)^2dx.
\end{equation}
The last term is positive, so $g<1/2$ at finite $D$. As $D\to\infty$ the film stays uniform and $L\,du/dt=-k(u+\epsilon u^2)$, giving
\begin{equation}
\tau=\frac Lk\int_0^1\frac{du}{1+\epsilon u}
=\frac Lk\,\frac{\ln(1+\epsilon)}{\epsilon}
=\frac Lk\left(1-\frac\epsilon2+\dots\right).
\end{equation}
Thus $g\to1/2$ as $B\to0$. Concentration gradients in the film reduce the first correction below this uniform-film value.

\medskip
\noindent\textbf{Size for your anneal.} Represent the 40 nm film at 350 $^\circ$C by a model with the assumed values $D=0.2$ nm$^2$/s, $k=0.01$ nm/s and $\epsilon=0.2$. The results below belong to this model and are not measured properties of IGZO.

The linear surface delay is 4000 s and the bulk delay is 2667 s, so $\tau_0=6667$ s. With $B=2.0$, equation \eqref{eq:g} gives $g=0.312$. The first correction shortens the time by 250 s, or 3.7\%, to 6417 s. Using the uniform-film value $g=1/2$ would overstate that correction, at 400 s.

By \eqref{eq:bracket}, the full shortening under the law \eqref{eq:law} lies between 195 s and 250 s. Finally, $g<1/2$ and $\tau_0>L/k$ imply $(\tau_0-\tau)/\tau_0<\epsilon/2$. At the assumed $\epsilon$, the shortening therefore stays below 10\% whatever values $k$ and $D$ take.